# The Yeh–Berkowitz dipole correction for slabs, derived in two ways: a numerical check

```python
"""
Result under test (Hartree atomic units, neutral slab, lateral cell area A):
    E_2D = E_3D + 2 pi M_z^2 / Omega - E_img
E_2D   energy per cell of one slab, periodic in x and y only (direct 1/r sum)
E_3D   Ewald energy with the k=0 term omitted, cell height L, Omega = A L
M_z    sum of q_i z_i, with the slab unbroken and thinner than L
E_img  half the exponentially small interaction with the other layers of the stack
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import erfc, j0

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
PI = np.pi


def lateral_sum(q, r, lattice, offset=0.0):
    """Direct sum over lateral cells, extrapolated to infinite cell number.
    offset=0: energy of one slab; otherwise: interaction of two layers
    separated by offset. Box sums have an expansion in odd powers of 1/X."""
    sizes = np.array([20, 30, 40, 50, 60])
    nmax = sizes[-1]
    n = np.arange(-nmax, nmax + 1)
    n1, n2 = np.meshgrid(n, n, indexing="ij")
    shift = n1[..., None] * lattice[0] + n2[..., None] * lattice[1]
    cell_energy = np.zeros(n1.shape)
    for i in range(len(q)):
        for j in range(len(q)):
            d = r[i] - r[j]
            dist = np.sqrt((shift[..., 0] + d[0])**2
                           + (shift[..., 1] + d[1])**2 + (d[2] + offset)**2)
            if i == j and offset == 0.0:
                dist[nmax, nmax] = np.inf
            cell_energy += q[i] * q[j] / dist
    if offset == 0.0:
        cell_energy *= 0.5
    box = [cell_energy[nmax - s:nmax + s + 1, nmax - s:nmax + s + 1].sum()
           for s in sizes]
    x = (sizes + 0.5) / sizes[0]
    design = np.column_stack([np.ones(5)] + [x**(-p) for p in (1., 3., 5., 7.)])
    return np.linalg.solve(design, np.array(box))[0]


def ewald_3d(q, r, lattice, height, alpha=0.5):
    """Standard three-dimensional Ewald energy, k=0 omitted, neutral cell."""
    cell = np.zeros((3, 3))
    cell[:2, :2] = lattice
    cell[2, 2] = height
    volume = abs(np.linalg.det(cell))
    recip = 2 * PI * np.linalg.inv(cell).T
    r_cut, k_cut = 6.0 / alpha, 12.0 * alpha
    diff = r[:, None, :] - r[None, :, :]
    reach = r_cut + np.sqrt((diff**2).sum(-1)).max()
    nr = np.ceil(reach * np.linalg.norm(recip, axis=1) / (2 * PI)).astype(int)
    grid = np.meshgrid(*[np.arange(-m, m + 1) for m in nr], indexing="ij")
    images = np.stack([g.ravel() for g in grid], axis=1) @ cell
    dist = np.sqrt(((diff[:, :, None, :] + images)**2).sum(-1))
    dist[dist < 1e-12] = np.inf
    real = 0.5 * np.einsum("i,j,ijn->", q, q, erfc(alpha * dist) / dist)
    nk = np.ceil(k_cut * np.linalg.norm(cell, axis=1) / (2 * PI)).astype(int)
    grid = np.meshgrid(*[np.arange(-m, m + 1) for m in nk], indexing="ij")
    k = np.stack([g.ravel() for g in grid], axis=1) @ recip
    k2 = (k**2).sum(1)
    k, k2 = k[k2 > 1e-12], k2[k2 > 1e-12]
    structure = np.exp(1j * (k @ r.T)) @ q
    wave = 2 * PI / volume * np.sum(np.exp(-k2 / (4 * alpha**2)) / k2
                                    * np.abs(structure)**2)
    return real + wave - alpha / np.sqrt(PI) * np.sum(q**2)


def lateral_waves(lattice, m=25):
    recip = 2 * PI * np.linalg.inv(lattice).T
    n1, n2 = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    g = np.stack([n1.ravel(), n2.ravel()], axis=1) @ recip
    size = np.linalg.norm(g, axis=1)
    return g[size > 1e-12], size[size > 1e-12]


def image_energy(q, r, lattice, height):
    g, size = lateral_waves(lattice)
    area = abs(np.linalg.det(lattice))
    weight = np.exp(-size * height) / (-np.expm1(-size * height)) / size
    total = 0.0
    for i in range(len(q)):
        for j in range(len(q)):
            d = r[i] - r[j]
            total += q[i] * q[j] * np.sum(weight * np.cosh(size * d[2])
                                          * np.cos(g @ d[:2]))
    return 2 * PI / area * total


def image_bound(q, r, lattice, height):
    _, size = lateral_waves(lattice)
    area = abs(np.linalg.det(lattice))
    thickness = np.ptp(r[:, 2])
    weight = np.exp(-size * height) / (-np.expm1(-size * height)) / size
    return (2 * PI / area * np.abs(q).sum()**2
            * np.sum(weight * np.cosh(size * thickness)))


def dipole_term(q, r, lattice, height):
    volume = abs(np.linalg.det(lattice)) * height
    return 2 * PI * (q @ r[:, 2])**2 / volume


# Lateral Fourier transform of the screened interaction, by quadrature
kappa, g_test, z_test, l_test = 0.5, 0.8, 1.3, 10.0
for g_val in (0.0, g_test):
    numeric = 2 * PI * quad(
        lambda s: np.exp(-kappa * s) * j0(g_val * np.sqrt(max(s*s - z_test**2, 0))),
        z_test, 70.0, limit=500, epsabs=1e-11)[0]
    root = np.hypot(g_val, kappa)
    assert abs(numeric - 2 * PI * np.exp(-root * z_test) / root) < 1e-7

# Sums over the normal wave number against their closed forms
k_normal = 2 * PI * np.arange(1, 200001) / l_test
for z in (z_test, 7.4):
    zero = 8 * PI / l_test * np.sum(np.cos(k_normal * z) / k_normal**2)
    closed_zero = 2 * PI * (l_test / 6 - z + z**2 / l_test)
    assert abs(zero - closed_zero) < 1e-7
    finite = 4 * PI / l_test * (1 / g_test**2 + 2 * np.sum(
        np.cos(k_normal * z) / (g_test**2 + k_normal**2)))
    closed = (2 * PI / g_test * np.cosh(g_test * (l_test / 2 - z))
              / np.sinh(g_test * l_test / 2))
    assert abs(finite - closed) < 1e-7
    split = 2 * PI / g_test * (np.exp(-g_test * z) + 2 * np.cosh(g_test * z)
                               / np.expm1(g_test * l_test))
    assert abs(finite - split) < 1e-7

# Worked configuration: two ions and three electrons
side = 8.0
square = side * np.eye(2)
charge = np.array([2.0, 1.0, -1.0, -1.0, -1.0])
position = np.array([[0.0, 0.0, 0.0], [4.0, 3.0, 2.5], [1.0, 0.5, 1.5],
                     [-1.0, 1.0, 0.5], [3.5, 4.0, 3.0]])
moment = charge @ position
g_min = lateral_waves(square)[1].min()
e_2d = lateral_sum(charge, position, square)
print(f"side of square lateral cell = {side:.1f} bohr")
for c, p in zip(charge, position):
    print(f"charge {c:+.0f} e at x, y, z = {p[0]:.1f}, {p[1]:.1f}, {p[2]:.1f} bohr")
print(f"slab thickness h = {np.ptp(position[:, 2]):.1f} bohr")
print(f"M_x, M_y, M_z = {moment[0]:.2f}, {moment[1]:.2f}, {moment[2]:.2f} e bohr")
print(f"smallest lateral wave number G_min = {g_min:.6f} 1/bohr")
print(f"E_2D (direct sum) = {e_2d:.9f} hartree")

heights = [6.0, 8.0, 12.0, 16.0, 20.0, 24.0]
remainders = []
print("Table, energies in hartree, L in bohr:")
print("L | E_3D | E_3D-E_2D | 2piM_z^2/Omega | corrected-E_2D | E_img")
for height in heights:
    e_3d = ewald_3d(charge, position, square, height)
    term = dipole_term(charge, position, square, height)
    image = image_energy(charge, position, square, height)
    rest = e_3d + term - e_2d
    remainders.append(rest)
    assert abs(rest - image) < 1e-9
    assert abs(rest) <= image_bound(charge, position, square, height)
    print(f"{height:.0f} | {e_3d:.9f} | {e_3d - e_2d:.9f} | {term:.9f} | "
          f"{rest:.3e} | {image:.3e}")

# Ewald energy must not depend on the splitting parameter
l_big = heights[-1]
e_3d_big = ewald_3d(charge, position, square, l_big)
alpha_change = abs(ewald_3d(charge, position, square, l_big, 0.7) - e_3d_big)
assert alpha_change < 1e-10

rate = np.log(abs(remainders[-2] / remainders[-1])) / (heights[-1] - heights[-2])
assert abs(rate / g_min - 1) < 0.02
print(f"decay rate of remainder, L = 20 to 24 bohr = {rate:.6f} 1/bohr")
bound_12 = image_bound(charge, position, square, 12.0)
print(f"upper bound on |E_img| at L = 12 bohr = {bound_12:.3e} hartree")
term_big = dipole_term(charge, position, square, l_big)
print(f"dipole term at L = 24 bohr = {term_big * HARTREE_EV:.6f} eV")

# The remainder is half the interaction with all other layers, which by
# symmetry is the explicit sum over the layers on one side
layers = [lateral_sum(charge, position, square, n * 12.0) for n in (1, 2)]
assert abs(sum(layers) - remainders[2]) < 1e-9
print(f"explicit layers, L = 12 bohr, two on one side = {sum(layers):.6e} hartree")

# Spurious uniform field from finite differences of both energies
step, moved = 0.01, 2
gap = []
for sign in (1, -1):
    trial = position.copy()
    trial[moved, 2] += sign * step
    gap.append(ewald_3d(charge, trial, square, l_big)
               - lateral_sum(charge, trial, square))
field = -(gap[0] - gap[1]) / (2 * step) / charge[moved]
field_formula = 4 * PI * moment[2] / (side**2 * l_big)
assert abs(field - field_formula) < 1e-6
print(f"spurious field, L = 24 bohr, finite difference = {field:.7f} hartree/(e bohr)")
print(f"spurious field, 4 pi M_z/Omega = {field_formula:.7f} hartree/(e bohr)")

# One electron wrapped through the vacuum: same E_3D, wrong dipole
wrapped = position.copy()
wrapped[4, 2] -= l_big
e_wrapped = ewald_3d(charge, wrapped, square, l_big)
assert abs(e_wrapped - e_3d_big) < 1e-9
wrap_error = e_wrapped + dipole_term(charge, wrapped, square, l_big) - e_2d
assert abs(wrap_error) > 0.1
print(f"M_z with last electron wrapped by L = 24 bohr = "
      f"{charge @ wrapped[:, 2]:.2f} e bohr")
print(f"error of corrected energy with wrapped electron = {wrap_error:.6f} hartree")

# Artificial equal-weight set of configurations: ions fixed, electrons displaced
rng = np.random.default_rng(7)
count, spread = 60, 1.0
gaps, moments = [], []
for _ in range(count):
    sample = position.copy()
    sample[2:] += rng.uniform(-spread, spread, (3, 3))
    gaps.append(lateral_sum(charge, sample, square)
                - ewald_3d(charge, sample, square, l_big))
    moments.append(charge @ sample[:, 2])
gaps, moments = np.array(gaps), np.array(moments)
factor = 2 * PI / (side**2 * l_big)
from_square = factor * np.mean(moments**2)
from_mean = factor * np.mean(moments)**2
assert abs(gaps.mean() - from_square) < 1e-6
assert abs(gaps.mean() - from_mean) > 1e-3
print(f"artificial set: {count} configurations, each electron coordinate "
      f"displaced uniformly within +-{spread:.1f} bohr, L = 24 bohr")
print(f"set mean of M_z = {moments.mean():.6f} e bohr")
print(f"set variance of M_z = {moments.var():.6f} e^2 bohr^2")
print(f"set mean of E_2D - E_3D = {gaps.mean():.7f} hartree")
print(f"2 pi <M_z^2>/Omega = {from_square:.7f} hartree")
print(f"2 pi <M_z>^2/Omega = {from_mean:.7f} hartree")
print(f"2 pi Var(M_z)/Omega = {factor * moments.var():.7f} hartree")

# Oblique cell, non-integer charges, thin vacuum
oblique = np.array([[7.0, 0.0], [2.0, 9.0]])
q_ob = np.array([1.3, -0.4, 0.8, -1.7])
r_ob = np.array([[0.2, 0.1, -1.0], [3.0, 2.0, 0.7], [5.0, 6.0, 3.0], [1.5, 4.0, 1.9]])
l_ob = 5.5
direct_ob = lateral_sum(q_ob, r_ob, oblique)
raw_ob = ewald_3d(q_ob, r_ob, oblique, l_ob)
term_ob = dipole_term(q_ob, r_ob, oblique, l_ob)
image_ob = image_energy(q_ob, r_ob, oblique, l_ob)
mismatch = raw_ob + term_ob - image_ob - direct_ob
assert abs(mismatch) < 1e-9
assert abs(image_ob) > 1e-6
print(f"oblique cell, h = {np.ptp(r_ob[:, 2]):.1f} bohr, L = {l_ob:.1f} bohr: "
      f"E_img = {image_ob:.6e} hartree")
print(f"oblique cell: identity holds to better than 1e-9 hartree: "
      f"{abs(mismatch) < 1e-9}")
print("all tests passed")
```

It prints:

```
side of square lateral cell = 8.0 bohr
charge +2 e at x, y, z = 0.0, 0.0, 0.0 bohr
charge +1 e at x, y, z = 4.0, 3.0, 2.5 bohr
charge -1 e at x, y, z = 1.0, 0.5, 1.5 bohr
charge -1 e at x, y, z = -1.0, 1.0, 0.5 bohr
charge -1 e at x, y, z = 3.5, 4.0, 3.0 bohr
slab thickness h = 3.0 bohr
M_x, M_y, M_z = 0.50, -2.50, -2.50 e bohr
smallest lateral wave number G_min = 0.785398 1/bohr
E_2D (direct sum) = -2.765925519 hartree
Table, energies in hartree, L in bohr:
L | E_3D | E_3D-E_2D | 2piM_z^2/Omega | corrected-E_2D | E_img
6 | -2.869686848 | -0.103761329 | 0.102265386 | -1.496e-03 | -1.496e-03
8 | -2.842083445 | -0.076157926 | 0.076699039 | 5.411e-04 | 5.411e-04
12 | -2.817002836 | -0.051077317 | 0.051132693 | 5.538e-05 | 5.538e-05
16 | -2.804272272 | -0.038346753 | 0.038349520 | 2.767e-06 | 2.767e-06
20 | -2.796605011 | -0.030679492 | 0.030679616 | 1.239e-07 | 1.239e-07
24 | -2.791491860 | -0.025566341 | 0.025566346 | 5.406e-09 | 5.406e-09
decay rate of remainder, L = 20 to 24 bohr = 0.783024 1/bohr
upper bound on |E_img| at L = 12 bohr = 8.027e-03 hartree
dipole term at L = 24 bohr = 0.695696 eV
explicit layers, L = 12 bohr, two on one side = 5.537616e-05 hartree
spurious field, L = 24 bohr, finite difference = -0.0204531 hartree/(e bohr)
spurious field, 4 pi M_z/Omega = -0.0204531 hartree/(e bohr)
M_z with last electron wrapped by L = 24 bohr = 21.50 e bohr
error of corrected energy with wrapped electron = 1.865321 hartree
artificial set: 60 configurations, each electron coordinate displaced uniformly within +-1.0 bohr, L = 24 bohr
set mean of M_z = -2.631271 e bohr
set variance of M_z = 1.030289 e^2 bohr^2
set mean of E_2D - E_3D = 0.0325362 hartree
2 pi <M_z^2>/Omega = 0.0325362 hartree
2 pi <M_z>^2/Omega = 0.0283217 hartree
2 pi Var(M_z)/Omega = 0.0042145 hartree
oblique cell, h = 4.0 bohr, L = 5.5 bohr: E_img = 6.761464e-02 hartree
oblique cell: identity holds to better than 1e-9 hartree: True
all tests passed
```
